\section*{Why random grain boundaries put a shelf in the Weibull plot}

\textbf{Lecturer.} Take a model ZrO$_2$ memory capacitor of area $A$ under constant stress. It contains $K$ isolated leaky grain boundaries, which are its weak spots. The device fails when its first weak spot fails or when its bulk film wears out. Let $F(t)$ be the probability of failure up to and including time $t$, and let $S=1-F$. The Weibit, with natural logarithms, is
\begin{equation}
W(t)=\ln[-\ln S(t)].
\end{equation}
The claim is that $W$ has a plateau at $\ln(rA)$, where $r$ is the mean number of weak spots per area.

\textbf{Student.} I would expect no plateau. The mean number of spots is $m=rA$. If each has failed by time $t$ with probability $G(t)$, then survival is $(1-G)^m$. That goes to zero as $G$ goes to one, so $W$ runs off to infinity.

\textbf{Lecturer.} You have given every capacitor the mean number of spots. Let the number vary from one capacitor to the next, with a Poisson distribution:
\begin{equation}
P(K=n)=e^{-m}\frac{m^n}{n!},\qquad m=rA .
\end{equation}
Given $K=n$, let the spot lifetimes be independent of each other and of the bulk, all with the same distribution $G$, whatever $n$ is. With bulk survival $S_b=e^{-H_b}$,
\begin{equation}
S=S_b\sum_{n=0}^{\infty}e^{-m}\frac{m^n}{n!}(1-G)^n
 =S_b\,e^{-m}e^{m(1-G)}=e^{-mG-H_b}.
\end{equation}
Hence
\begin{equation}
W=\ln\!\left[mG(t)+H_b(t)\right].
\end{equation}
When $G=1$ and $H_b=0$, this is $\ln m=\ln(rA)$.

\textbf{Student.} The algebra works, but which capacitors are holding the curve down?

\textbf{Lecturer.} Those with $K=0$. At $G=1$ each term with $n\geq1$ vanishes, and the term $n=0$ leaves $P(K=0)=e^{-m}$. These capacitors have no weak spot to lose, so they wait for the bulk.

\subsection*{Two kinds of boundary, four kinds of capacitor}

\textbf{Student.} Then a single yes-or-no variable should be enough. A capacitor has a weak spot with probability $p=1-e^{-m}$, or it has none.

\textbf{Lecturer.} Try it. If an occupied capacitor has one spot, survival before bulk wear-out is $1-pG$. At $G=1$ this gives $e^{-m}$, the correct plateau. But $e^{-mG}$ is a strictly convex function of $G$, and $1-pG$ is its chord from $G=0$ to $G=1$. For $0<G<1$ your survival is therefore too high, because you have left out capacitors with several spots.

Two yes-or-no variables repair this for a $G$ with two steps. Let each spot independently be fast with probability $g$ and slow with probability $1-g$. Fast spots fail at $t_1$ and slow ones at $t_2>t_1$. Thus $G$ is $0$ before $t_1$, $g$ from $t_1$ until $t_2$, and $1$ from $t_2$ on.

\textbf{Student.} You still have an unlimited number of possible spots.

\textbf{Lecturer.} The capacitor's first failure depends on which kinds are present, and their numbers do not matter. Summing over $K$ gives
\begin{align}
a&\equiv P(\text{no fast})=\sum_{n=0}^{\infty}P(K=n)(1-g)^n=e^{-mg},\\
b&\equiv P(\text{no slow})=\sum_{n=0}^{\infty}P(K=n)g^n=e^{-m(1-g)}.
\end{align}
The probability of neither kind is $P(K=0)=e^{-m}=ab$.

\textbf{Student.} So absence of fast spots and absence of slow spots are independent events?

\textbf{Lecturer.} Yes, since their joint probability is the product. Their complements are then independent too, and four classes describe every capacitor.

Now put in numbers. The area is $A=0.01$ mm$^2$. The assumed density is $r=60$ mm$^{-2}$, so $m=0.600$. The assumed fast fraction is $g=0.25$, and the assumed failure times are $t_1=10$ s and $t_2=100$ s. All numerical results below belong to this model.

\begin{center}
\begin{tabular}{lllc}
Spots present & Weight & First spot failure & Value\\ \hline
neither & $ab$ & none & 0.549\\
fast only & $(1-a)b$ & $t_1$ & 0.0888\\
slow only & $a(1-b)$ & $t_2$ & 0.312\\
both & $(1-a)(1-b)$ & $t_1$ & 0.0505
\end{tabular}
\end{center}

\textbf{Student.} And the bulk?

\textbf{Lecturer.} Give it an incubation time $t_0>t_2$, before which it cannot fail:
\begin{equation}
H_b(t)=
\begin{cases}
0, & t\leq t_0,\\[2pt]
\left(\dfrac{t-t_0}{\eta}\right)^{\beta}, & t>t_0.
\end{cases}
\end{equation}
The assumed values are $t_0=2000$ s, $\eta=5000$ s and $\beta=2$ for this area. Now count survivors. From $t_1$ until $t_2$, the classes ``neither'' and ``slow only'' remain, with total weight $ab+a(1-b)=a$. From $t_2$ on, ``neither'' remains, reduced by bulk survival:
\begin{equation}
S(t)=
\begin{cases}
1, & t<t_1,\\
e^{-mg}, & t_1\leq t<t_2,\\
e^{-m}, & t_2\leq t\leq t_0,\\
e^{-m-H_b(t)}, & t>t_0.
\end{cases}
\end{equation}

\textbf{Student.} Let me compare that with the general formula. Inserting $G=0$, $g$ and $1$ into $e^{-mG-H_b}$ gives the same four lines.

\textbf{Lecturer.} Exactly the same. Before $t_1$ there are no failures, and $W=-\infty$. The first shelf is at $\ln(mg)=-1.90$, with a failed fraction of 0.139. The second is the plateau at
\begin{equation}
W=\ln m=-0.511,\qquad F=1-e^{-m}=0.451.
\end{equation}
It runs from $t_2$ to $t_0$, a span of 1.30 decades in time. On the first shelf, your single-variable model predicts a survival of 0.887, while the four classes give 0.861.

\subsection*{Does the plateau need sharp steps?}

\textbf{Student.} You built the flatness in. Real-valued lifetimes with a smooth $G$ might never reach one.

\textbf{Lecturer.} Then measure the distance from the plateau:
\begin{equation}
W-\ln m=\ln\!\left[G+\frac{H_b}{m}\right].
\end{equation}
Incomplete weak-spot failure pulls the curve below $\ln m$, and bulk wear-out pushes it up. Replace the steps by $G=1-e^{-t/\tau}$ with an assumed $\tau=50$ s. While $H_b=0$, the curve comes within $\delta$ of the plateau when $G=e^{-\delta}$, that is, at
\begin{equation}
t_{\mathrm{in}}=-\tau\ln\!\left(1-e^{-\delta}\right).
\end{equation}
For $\delta=0.1$ this is 118 s, before the bulk incubation time ends. The curve then approaches $\ln m$ from below without reaching it before $t_0$. The stepped $G$ reaches it exactly.

\subsection*{What changes with area}

\textbf{Student.} Return to the steps. If I double the area, bulk failure comes sooner as well. Surely that shortens the plateau.

\textbf{Lecturer.} Assume that equal areas of bulk fail independently with the same distribution. Then $H_b$ is proportional to area, just as $m$ is. Doubling the area doubles $mG+H_b$, so from $t_1$ on the whole curve rises by $\ln2$. The plateau moves from $-0.511$ to $0.182$.

Its end does not move. The curve has risen by $\delta$ above the plateau when $H_b/m=e^\delta-1$, and this ratio does not depend on area. With the original values of $m$ and $\eta$,
\begin{equation}
t_{\mathrm{out}}=t_0+\eta\left[m(e^\delta-1)\right]^{1/\beta},
\end{equation}
which is 3260 s for $\delta=0.1$, at either area.

\textbf{Student.} So the lifetime is unchanged?

\textbf{Lecturer.} The end of the plateau is unchanged. A lifetime defined by a failed fraction is a different matter. Take the time $t_*$ at which $F$ first reaches or exceeds $1-1/e$, which means $W\geq0$. At the original area $m<1$, so the plateau lies below zero and the bulk must supply the rest:
\begin{equation}
m+H_b(t_*)=1
\quad\Longrightarrow\quad
t_*=t_0+\eta(1-m)^{1/\beta}=5160\ \mathrm{s}.
\end{equation}
At twice the area the two shelves are at $\ln(2mg)$ and $\ln(2m)$. Here $2mg=0.300$ is below one and $2m=1.20$ is above it. The curve therefore jumps across zero at $t_2$, and $t_*=100$ s.

\textbf{Student.} Twice the area cuts that lifetime by a factor of 51.6?

\textbf{Lecturer.} In this model, yes. The plateau has crossed the chosen failure level. The time then belongs to the slow weak spots, whereas before it belonged to the bulk.

\subsection*{Reading the density back}

\textbf{Student.} Suppose I test 400 other capacitors of the same area and find 120 failed on the plateau. I would divide the failed fraction by the area to get $r$.

\textbf{Lecturer.} That counts one weak spot per failed capacitor. On the plateau $F=1-e^{-rA}$, so the estimate that matches your observed fraction $\hat F=0.300$ is
\begin{equation}
\hat r=-\frac{\ln(1-\hat F)}{A}=35.7\ \mathrm{mm}^{-2}.
\end{equation}
Your division gives 30 mm$^{-2}$. The ratio of the two is the mean number of spots in an occupied capacitor,
\begin{equation}
E(K\mid K\geq1)=\frac{\hat m}{1-e^{-\hat m}}=1.19,
\qquad \hat m=\hat rA .
\end{equation}

\textbf{Student.} And if the spots are not Poisson distributed?

\textbf{Lecturer.} Keep the other premises and let $0<P(K=0)<1$. At $G=1$ and $H_b=0$ the survivors are still the capacitors without a spot, so
\begin{equation}
W=\ln[-\ln P(K=0)].
\end{equation}
A nonzero fraction of spot-free capacitors makes the plateau. The Poisson law, through $P(K=0)=e^{-rA}$, puts its height at $\ln(rA)$.